# Gaussian Preisach Major Loops Determine Only the Summed Variance: verification in Python

```python
"""
Preisach relays with independent Gaussian coercive field C and bias field B.
A relay switches up at U = B + C and down at D = B - C; only C > 0 is kept.
Result under test: with s^2 = s_c^2 + s_b^2 and a negligible C < 0 tail,
  P_ascending(E)  = Ps erf((E - m_b - m_c) / (sqrt(2) s))
  P_descending(E) = Ps erf((E - m_b + m_c) / (sqrt(2) s)),
so the major loop fixes s but not s_c and s_b separately.  A reversal reading
p = P/Ps = -(2/pi) arctan(s_c/s_b) separates them.
m_c, m_b: means; s_c, s_b: standard deviations; Ps: saturation polarization.
Fields are in MV/cm and polarizations in uC/cm2 unless a name says otherwise.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, ndtr, ndtri

PS = 20.0
MEAN_C, MEAN_B = 1.1, 0.1
SPLITS = {"A": (0.24, 0.18), "B": (0.18, 0.24)}
WIDTH = float(np.hypot(*SPLITS["A"]))
E_UP, E_DN = MEAN_B + MEAN_C, MEAN_B - MEAN_C
E_MAX = 3.0
THICKNESS_NM = 10.0
MV_CM = 1e8      # V/m in one MV/cm
UC_CM2 = 1e-2    # C/m2 in one uC/cm2


def branch(field, crossing, width=WIDTH):
    """Derived error-function branch."""
    return PS * erf((field - crossing) / (np.sqrt(2) * width))


def fraction_up(turn, now, s_c, s_b, mean_c=MEAN_C):
    """Truncated model: negative saturation, rise to turn, return to now.
    Up relays have B + C <= turn and B - C <= now; integrate over C > 0."""
    top = mean_c + 10 * s_c
    marks = [mean_c]
    if np.isfinite(turn):
        kink = (turn - now) / 2
        if 0 < kink < top and abs(kink - mean_c) > 1e-9:
            marks.append(kink)

    def integrand(c):
        weight = np.exp(-0.5 * ((c - mean_c) / s_c) ** 2)
        limit = min(turn - c, now + c)
        return weight * ndtr((limit - MEAN_B) / s_b)

    value = quad(integrand, 0, top, points=sorted(marks), limit=200,
                 epsabs=1e-11, epsrel=1e-10)[0]
    return value / (s_c * np.sqrt(2 * np.pi) * ndtr(mean_c / s_c))


def truncated_ascending(field, s_c, s_b, mean_c=MEAN_C):
    return PS * (2 * fraction_up(field, field, s_c, s_b, mean_c) - 1)


def truncated_descending(field, s_c, s_b, mean_c=MEAN_C):
    return PS * (2 * fraction_up(np.inf, field, s_c, s_b, mean_c) - 1)


def make_relays(s_c, s_b, n, corr=0.0):
    """Equal-weight relays on a product grid of Gaussian quantiles."""
    z = ndtri((np.arange(n) + 0.5) / n)
    x, y = np.meshgrid(z, z, indexing="ij")
    coercive = MEAN_C + s_c * x
    bias = MEAN_B + s_b * (corr * x + np.sqrt(1 - corr**2) * y)
    keep = coercive > 0
    return (bias + coercive)[keep], (bias - coercive)[keep]


def drive(relays, history):
    """Apply the switching rule field by field; return P after each."""
    up_at, down_at = relays
    state = np.ones(up_at.size)
    result = []
    for field in history:
        state[field >= up_at] = 1.0
        state[field <= down_at] = -1.0
        result.append(PS * state.mean())
    return np.array(result)


def split_from_reading(p, width):
    angle = np.pi * abs(p) / 2
    return width * np.sin(angle), width * np.cos(angle)


# Major loops from explicit relays and from the truncated distribution
N = 400
fields = np.linspace(-E_MAX, E_MAX, 61)
relay_asc, relay_desc, relay_read, mesh_shift = {}, {}, {}, {}
grid_tol = 2 * PS / N    # counting error of a grid with N quantiles per axis
for name, (s_c, s_b) in SPLITS.items():
    relays = make_relays(s_c, s_b, N)
    loop = drive(relays, np.concatenate([fields, fields[::-1]]))
    relay_asc[name], relay_desc[name] = loop[:61], loop[61:][::-1]
    assert np.max(abs(relay_asc[name] - branch(fields, E_UP))) < grid_tol
    assert np.max(abs(relay_desc[name] - branch(fields, E_DN))) < grid_tol
    covariance = np.cov(relays[0], relays[1])[0, 1]
    assert abs(covariance - (s_b**2 - s_c**2)) < 1e-3
    relay_read[name] = drive(relays, [-E_MAX, E_UP, E_DN])[-1]
    finer = drive(make_relays(s_c, s_b, 2 * N), [-E_MAX, E_UP, E_DN])[-1]
    mesh_shift[name] = finer - relay_read[name]

worst_error = {}
for s_c in (0.24, 0.18, 0.29):
    s_b = np.sqrt(WIDTH**2 - s_c**2)
    tail = ndtr(-MEAN_C / s_c)
    error = 0.0
    for field in fields[::2]:
        error = max(error,
                    abs(truncated_ascending(field, s_c, s_b)
                        - branch(field, E_UP)),
                    abs(truncated_descending(field, s_c, s_b)
                        - branch(field, E_DN)))
    assert error <= 2 * PS * tail + 1e-7
    worst_error[s_c] = error

# Parameters recovered from the truncated branches alone
recovered = {}
for name, (s_c, s_b) in SPLITS.items():
    def asc(field):
        return truncated_ascending(field, s_c, s_b)

    def desc(field):
        return truncated_descending(field, s_c, s_b)
    saturation = asc(6.0)
    cross_up = brentq(asc, 0.5, 2.0)
    cross_dn = brentq(desc, -2.0, -0.3)
    h = 1e-3
    slope = (asc(cross_up + h) - asc(cross_up - h)) / (2 * h)
    recovered[name] = (saturation, (cross_up - cross_dn) / 2,
                       (cross_up + cross_dn) / 2,
                       saturation * np.sqrt(2 / np.pi) / slope, slope)
    assert np.allclose(recovered[name][:4], (PS, MEAN_C, MEAN_B, WIDTH),
                       rtol=0, atol=1e-4)

# A large negative-coercivity tail makes the major branch depend on the split
SMALL_MEAN = 0.3
curves, tails = {}, {}
weak_fields = np.linspace(-1, 2, 31)
for name, (s_c, s_b) in SPLITS.items():
    curves[name] = np.array([truncated_ascending(e, s_c, s_b, SMALL_MEAN)
                             for e in weak_fields])
    tails[name] = ndtr(-SMALL_MEAN / s_c)
    ideal = branch(weak_fields, MEAN_B + SMALL_MEAN)
    assert np.max(abs(curves[name] - ideal)) <= 2 * PS * tails[name] + 1e-7
weak_difference = np.max(abs(curves["A"] - curves["B"]))
assert weak_difference > 0.02 * PS

# Reversal reading: formula against quadrature and driven relays
reading = {}
for name, (s_c, s_b) in SPLITS.items():
    reading[name] = -PS * 2 / np.pi * np.arctan(s_c / s_b)
    integral = PS * (2 * fraction_up(E_UP, E_DN, s_c, s_b) - 1)
    assert abs(integral - reading[name]) < 2*PS*ndtr(-MEAN_C/s_c) + 1e-6
    assert abs(relay_read[name] - reading[name]) < grid_tol
    found = split_from_reading(relay_read[name] / PS, WIDTH)
    assert np.allclose(found, (s_c, s_b), rtol=0, atol=0.003)

# Correlated coercive and bias fields give branches of unequal width
CORR = 0.5
s_cA, s_bA = SPLITS["A"]
correlated = make_relays(s_cA, s_bA, N, CORR)
branch_widths = [np.diff(np.quantile(t, [ndtr(-1), ndtr(1)]))[0] / 2
                 for t in correlated]
cov_cb = CORR * s_cA * s_bA
assert abs(branch_widths[0] - np.sqrt(WIDTH**2 + 2 * cov_cb)) < 2e-3
assert abs(branch_widths[1] - np.sqrt(WIDTH**2 - 2 * cov_cb)) < 2e-3

# Interface layer: film field = scale * applied field - feedback * P
# The 0.1 nm layer stands for an effective series capacitance, not a real film.
EPS_FILM, EPS_LAYER, LAYER_NM = 30.0, 10.0, 0.1
denominator = EPS_LAYER * THICKNESS_NM + EPS_FILM * LAYER_NM
scale = EPS_LAYER * THICKNESS_NM / denominator
feedback = LAYER_NM * UC_CM2 / (epsilon_0 * denominator * MV_CM)


def sheared_ascending(applied):
    film = brentq(lambda x: x + feedback * branch(x, E_UP)
                  - scale * applied, -10, 10, xtol=1e-13)
    return branch(film, E_UP)


h = 1e-3
centre = E_UP / scale
sheared_slope = (sheared_ascending(centre + h)
                 - sheared_ascending(centre - h)) / (2 * h)
apparent_width = PS * np.sqrt(2 / np.pi) / sheared_slope
predicted = (WIDTH + feedback * PS * np.sqrt(2 / np.pi)) / scale
assert abs(apparent_width - predicted) < 1e-4


def return_polarization(film):
    return PS * (2 * fraction_up(E_UP, film, s_cA, s_bA) - 1)


film_at_read = brentq(lambda x: x + feedback * return_polarization(x) - E_DN,
                      E_DN - 1, E_UP)
false_reading = return_polarization(film_at_read)
false_split = split_from_reading(false_reading / PS, apparent_width)

# Activated switching: time = tau0 exp(barrier / (temperature * field))
# Illustration only: tau0 is assumed and the time is set equal to one period.
TAU0, FREQ, TEMP = 1e-13, 1e3, 300.0
barrier = MEAN_C * TEMP * np.log(1 / (FREQ * TAU0))


def activated_mean(freq, temp):
    return brentq(lambda e: np.log(TAU0 * freq) + barrier / (temp * e),
                  0.05, 20)


def linear_charge(field):
    return epsilon_0 * EPS_FILM * field * MV_CM / UC_CM2


BREAKDOWN = 4.0
noisy_split = split_from_reading(reading["A"] / PS - 0.02, WIDTH)

print(f"Ps = {PS:.1f} uC/cm2; film thickness = {THICKNESS_NM:.0f} nm")
print(f"mean coercive = {MEAN_C:.2f}, mean bias = {MEAN_B:.2f} MV/cm")
for name, (s_c, s_b) in SPLITS.items():
    print(f"split {name}: s_c = {s_c:.2f}, s_b = {s_b:.2f} MV/cm")
    print(f"  tail q = {ndtr(-MEAN_C / s_c):.2e} (fraction)")
print(f"s = {WIDTH:.3f} MV/cm; s^2 = {WIDTH**2:.4f} (MV/cm)^2")
print(f"crossings: up {E_UP:.2f}, down {E_DN:.2f} MV/cm")
volts = THICKNESS_NM * 1e-9 * MV_CM
print(f"crossings as voltage: {E_UP * volts:.2f}, {E_DN * volts:.2f} V")
print("ascending P (uC/cm2): E in MV/cm, erf, relays A, relays B")
for e in (0.6, 0.9, 1.2, 1.5, 1.8):
    i = int(np.argmin(abs(fields - e)))
    print(f"  {e:.1f}: {branch(e, E_UP):.3f}, "
          f"{relay_asc['A'][i]:.3f}, {relay_asc['B'][i]:.3f}")
print("descending P (uC/cm2): E in MV/cm, erf, relays A, relays B")
for e in (-1.3, -0.7, 0.0):
    i = int(np.argmin(abs(fields - e)))
    print(f"  {e:.1f}: {branch(e, E_DN):.3f}, "
          f"{relay_desc['A'][i]:.3f}, {relay_desc['B'][i]:.3f}")
print(f"relay grid: {N} x {N}")
for s_c, error in worst_error.items():
    print(f"s_c = {s_c:.2f} MV/cm: max truncation error = "
          f"{error:.1e} uC/cm2")
    print(f"  bound 2 Ps q = {2 * PS * ndtr(-MEAN_C / s_c):.1e} uC/cm2")
for name in SPLITS:
    print(f"s recovered from loop {name} = {recovered[name][3]:.4f} MV/cm")
print(f"slope at crossing = {recovered['A'][4]:.2f} (uC/cm2)/(MV/cm)")
print(f"large-tail test: mean coercive = {SMALL_MEAN:.1f} MV/cm")
print(f"  tails A, B = {tails['A']:.3f}, {tails['B']:.3f} (fraction)")
print(f"  max branch difference A-B = {weak_difference:.2f} uC/cm2")
for name in SPLITS:
    print(f"reversal reading {name}: formula {reading[name]:.3f}, "
          f"relays {relay_read[name]:.3f} uC/cm2")
    print(f"  shift on doubling grid = {mesh_shift[name]:.4f} uC/cm2")
print(f"A, reading off by -0.02 Ps: s_c, s_b = {noisy_split[0]:.3f}, "
      f"{noisy_split[1]:.3f} MV/cm")
print(f"correlation {CORR:.1f}: widths up, down = {branch_widths[0]:.3f}, "
      f"{branch_widths[1]:.3f} MV/cm")
print(f"linear charge (eps_r {EPS_FILM:.0f}) at {E_MAX:.1f}, {E_DN:.1f} "
      f"MV/cm = {linear_charge(E_MAX):.2f}, {linear_charge(E_DN):.2f} uC/cm2")
print(f"unswitched fraction at {E_MAX:.1f} MV/cm = "
      f"{ndtr((E_UP - E_MAX) / WIDTH):.1e}")
print(f"rough breakdown {BREAKDOWN:.1f} MV/cm; margin = "
      f"{BREAKDOWN / E_MAX:.2f} (ratio)")
print(f"Merz-type law: tau0 = {TAU0:.0e} s, base {FREQ:.0f} Hz, {TEMP:.0f} K")
print(f"  mean coercive at 10 kHz, 300 K = "
      f"{activated_mean(1e4, 300.0):.3f} MV/cm")
print(f"  mean coercive at 1 kHz, 358 K = "
      f"{activated_mean(1e3, 358.0):.3f} MV/cm")
print(f"interface layer: {LAYER_NM:.1f} nm, eps_r {EPS_LAYER:.0f}; "
      f"a = {scale:.3f}")
print(f"  depolarizing field k Ps = {feedback * PS:.3f} MV/cm")
print(f"  apparent s from slope at crossing = {apparent_width:.3f} MV/cm")
print(f"  uncorrected reading A = {false_reading:.2f} uC/cm2")
print(f"  false s_c, s_b = {false_split[0]:.3f}, {false_split[1]:.3f} MV/cm")
print("PASS")
```

It prints:

```
Ps = 20.0 uC/cm2; film thickness = 10 nm
mean coercive = 1.10, mean bias = 0.10 MV/cm
split A: s_c = 0.24, s_b = 0.18 MV/cm
  tail q = 2.29e-06 (fraction)
split B: s_c = 0.18, s_b = 0.24 MV/cm
  tail q = 4.95e-10 (fraction)
s = 0.300 MV/cm; s^2 = 0.0900 (MV/cm)^2
crossings: up 1.20, down -1.00 MV/cm
crossings as voltage: 1.20, -1.00 V
ascending P (uC/cm2): E in MV/cm, erf, relays A, relays B
  0.6: -19.090, -19.095, -19.095
  0.9: -13.654, -13.656, -13.656
  1.2: -0.000, 0.000, 0.000
  1.5: 13.654, 13.656, 13.656
  1.8: 19.090, 19.095, 19.095
descending P (uC/cm2): E in MV/cm, erf, relays A, relays B
  -1.3: -13.654, -13.656, -13.656
  -0.7: 13.654, 13.656, 13.656
  0.0: 19.983, 19.987, 19.987
relay grid: 400 x 400
s_c = 0.24 MV/cm: max truncation error = 8.9e-05 uC/cm2
  bound 2 Ps q = 9.2e-05 uC/cm2
s_c = 0.18 MV/cm: max truncation error = 1.9e-08 uC/cm2
  bound 2 Ps q = 2.0e-08 uC/cm2
s_c = 0.29 MV/cm: max truncation error = 3.0e-03 uC/cm2
  bound 2 Ps q = 3.0e-03 uC/cm2
s recovered from loop A = 0.3000 MV/cm
s recovered from loop B = 0.3000 MV/cm
slope at crossing = 53.19 (uC/cm2)/(MV/cm)
large-tail test: mean coercive = 0.3 MV/cm
  tails A, B = 0.106, 0.048 (fraction)
  max branch difference A-B = 1.83 uC/cm2
reversal reading A: formula -11.807, relays -11.806 uC/cm2
  shift on doubling grid = -0.0012 uC/cm2
reversal reading B: formula -8.193, relays -8.194 uC/cm2
  shift on doubling grid = 0.0013 uC/cm2
A, reading off by -0.02 Ps: s_c, s_b = 0.246, 0.172 MV/cm
correlation 0.5: widths up, down = 0.365, 0.216 MV/cm
linear charge (eps_r 30) at 3.0, -1.0 MV/cm = 7.97, -2.66 uC/cm2
unswitched fraction at 3.0 MV/cm = 9.9e-10
rough breakdown 4.0 MV/cm; margin = 1.33 (ratio)
Merz-type law: tau0 = 1e-13 s, base 1000 Hz, 300 K
  mean coercive at 10 kHz, 300 K = 1.222 MV/cm
  mean coercive at 1 kHz, 358 K = 0.922 MV/cm
interface layer: 0.1 nm, eps_r 10; a = 0.971
  depolarizing field k Ps = 0.219 MV/cm
  apparent s from slope at crossing = 0.489 MV/cm
  uncorrected reading A = -9.10 uC/cm2
  false s_c, s_b = 0.321, 0.369 MV/cm
PASS
```
